# Mott Scattering from Dirac Phase Shifts, with Copper at 1 keV: a numerical check

```python
"""
Result under test: unpolarised Mott cross section dsigma/dOmega = |f|^2 + |g|^2,
  f = (1/2ik) sum_l [(l+1)(exp(2i dp_l)-1) + l (exp(2i dm_l)-1)] P_l(cos theta)
  g = (1/2ik) sum_l [exp(2i dm_l) - exp(2i dp_l)] sin(theta) P_l'(cos theta)
dp_l, dm_l : Dirac phase shifts for j = l+1/2 (kappa = -l-1) and j = l-1/2 (kappa = l)
k : wave number, E : kinetic energy, c : speed of light (Hartree atomic units inside).
The spin matrix of the amplitude is F = f - i g sigma.n, n along k_in x k_out.
Example: 1 keV electrons on a copper atom, static Hartree-Fock potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.special import lambertw, spherical_jn, spherical_yn
from pyscf import gto, scf

pc = const.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_NM = pc["Bohr radius"][0] * 1e9
BOHR_PM = BOHR_NM * 1e3
C_LIGHT = pc["inverse fine-structure constant"][0]


def wave_number(E, c):
    return np.sqrt(E * (E + 2 * c**2)) / c


def start_values(kappa, z_nuc, c):
    """Leading regular solution at a point charge, V -> -z_nuc/r."""
    zeta = z_nuc / c
    small = zeta / (np.sqrt(kappa**2 - zeta**2) + np.abs(kappa))
    return np.where(kappa < 0, 1.0, small), np.where(kappa < 0, -small, 1.0)


def match_phase(P, Q, kappa, E, c, R):
    """Phase shift from matching (P, Q) to free Dirac waves at radius R."""
    k = wave_number(E, c)
    l = np.where(kappa < 0, -kappa - 1, kappa).astype(int)
    lbar = np.where(kappa < 0, l + 1, l - 1).astype(int)
    ratio = np.sign(kappa) * c * k / (E + 2 * c**2)
    u1, u2 = spherical_jn(l, k * R), ratio * spherical_jn(lbar, k * R)
    v1, v2 = spherical_yn(l, k * R), ratio * spherical_yn(lbar, k * R)
    return np.arctan((P * u2 - Q * u1) / (P * v2 - Q * v1))


def dirac_phases(potential, z_nuc, E, c, lmax, R, step=0.02):
    """Fourth-order Magnus propagation of all channels on x = ln r + beta r."""
    k = wave_number(E, c)
    beta, r0 = 0.2 * k, 1e-5 / k
    x0, x1 = np.log(r0) + beta * r0, np.log(R) + beta * R
    n = int(np.ceil((x1 - x0) / step))
    h = (x1 - x0) / n
    kappa = np.concatenate((-np.arange(1, lmax + 2), np.arange(1, lmax + 1))).astype(float)

    def generator(x):
        r = lambertw(beta * np.exp(x)).real / beta
        jac = r / (1 + beta * r)
        V = potential(r)
        return (-(jac / r)[:, None] * kappa,
                (jac * (E - V + 2 * c**2) / c)[:, None],
                (-jac * (E - V) / c)[:, None])

    left = x0 + h * np.arange(n)
    p1, q1, s1 = generator(left + h * (0.5 - np.sqrt(3) / 6))
    p2, q2, s2 = generator(left + h * (0.5 + np.sqrt(3) / 6))
    w = np.sqrt(3) / 12 * h**2
    p = h / 2 * (p1 + p2) + w * (q2 * s1 - q1 * s2)
    q = h / 2 * (q1 + q2) + 2 * w * (p2 * q1 - p1 * q2)
    s = h / 2 * (s1 + s2) + 2 * w * (s2 * p1 - s1 * p2)
    mu = np.sqrt(p**2 + q * s + 0j)
    ch, sh = np.cosh(mu).real, (np.sinh(mu) / mu).real
    t11, t12, t21, t22 = ch + sh * p, sh * q, sh * s, ch - sh * p
    P, Q = start_values(kappa, z_nuc, c)
    for i in range(n):
        P, Q = t11[i] * P + t12[i] * Q, t21[i] * P + t22[i] * Q
        size = np.abs(P) + np.abs(Q)
        P, Q = P / size, Q / size
    delta = match_phase(P, Q, kappa, E, c, R)
    return delta[:lmax + 1], np.concatenate(([0.0], delta[lmax + 1:]))


def amplitudes(theta, k, dp, dm):
    """Direct and spin-flip amplitudes from the partial-wave formulas."""
    x, sin = np.cos(theta), np.sin(theta)
    f = np.zeros(np.shape(theta), complex)
    g = np.zeros(np.shape(theta), complex)
    p_old, p_now = np.zeros_like(x), np.ones_like(x)
    d_old, d_now = np.zeros_like(x), np.zeros_like(x)
    for l in range(len(dp)):
        ep, em = np.exp(2j * dp[l]), np.exp(2j * dm[l])
        f += ((l + 1) * (ep - 1) + l * (em - 1)) * p_now
        g += (em - ep) * sin * d_now
        p_new = ((2 * l + 1) * x * p_now - l * p_old) / (l + 1)
        d_new = d_old + (2 * l + 1) * p_now
        p_old, p_now, d_old, d_now = p_now, p_new, d_now, d_new
    return f / (2j * k), g / (2j * k)


# ---------- copper atom: Hartree-Fock density and static potential ----------
Z = 29
raw = gto.basis.load("def2-tzvp", "Cu")
shells = sorted({(sh[0], prim[0]) for sh in raw for prim in sh[1:] if sh[0] < 3})
mol = gto.M(atom="Cu 0 0 0", basis={"Cu": [[l, [e, 1.0]] for l, e in shells]},
            spin=1, verbose=0)
mf_nr = scf.UHF(mol)
mf_nr.conv_tol, mf_nr.max_cycle = 1e-10, 150
mf_nr.kernel()
mf_x2c = scf.UHF(mol).sfx2c1e()
mf_x2c.conv_tol, mf_x2c.max_cycle = 1e-10, 150
mf_x2c.kernel(dm0=np.asarray(mf_nr.make_rdm1()))
assert mf_nr.converged and mf_x2c.converged


def static_atom(density_matrix):
    """Density and potential of the neutral atom as functions of r."""
    t = np.linspace(np.log(1e-8), np.log(60.0), 4000)
    r = np.exp(t)
    ao = mol.eval_gto("GTOval_sph", np.outer(r, np.ones(3) / np.sqrt(3)))
    rho = np.einsum("pi,pi->p", ao @ density_matrix, ao)
    charge = CubicSpline(t, 4 * np.pi * r**3 * rho).antiderivative()
    inverse = CubicSpline(t, 4 * np.pi * r**2 * rho).antiderivative()
    z_eff = CubicSpline(t, charge(t[-1]) - charge(t) - r * (inverse(t[-1]) - inverse(t)))
    rho_spline = CubicSpline(t, rho)
    assert abs(charge(t[-1]) - Z) < 1e-4
    return (lambda q: -z_eff(np.log(q)) / q,
            lambda q: np.maximum(rho_spline(np.log(q)), 0.0))


dm_x2c = np.asarray(mf_x2c.make_rdm1()).sum(axis=0)
dm_nr = np.asarray(mf_nr.make_rdm1()).sum(axis=0)
V_atom, rho_atom = static_atom(dm_x2c)
V_nonrel, _ = static_atom(dm_nr)

# potential and its spherical symmetry against analytic Gaussian integrals
for point in ([0.3, 0, 0], [0, 0.6, 0.6], [0.5, -0.7, 1.1], [0, 0, 2.5]):
    dist = np.linalg.norm(point)
    with mol.with_rinv_origin(point):
        direct = -Z / dist + np.einsum("ij,ji->", dm_x2c, mol.intor("int1e_rinv"))
    assert np.isclose(V_atom(dist), direct, rtol=5e-4, atol=1e-5)

# ---------- phase shifts and cross section for the example ----------
E_EV = 1000.0
E = E_EV / HARTREE_EV
k = wave_number(E, C_LIGHT)
LMAX, R_MATCH = 120, 16.0
dp, dm = dirac_phases(V_atom, Z, E, C_LIGHT, LMAX, R_MATCH)

# phase shifts against an adaptive Runge-Kutta integration
phase_error = 0.0
for kap in (-1, 1, -2, 2, -6):
    P0, Q0 = start_values(np.array(float(kap)), Z, C_LIGHT)

    def rhs(r, y, kap=kap):
        V = float(V_atom(r))
        return [-kap / r * y[0] + (E - V + 2 * C_LIGHT**2) / C_LIGHT * y[1],
                kap / r * y[1] - (E - V) / C_LIGHT * y[0]]

    sol = solve_ivp(rhs, (1e-6, R_MATCH), [float(P0), float(Q0)], method="DOP853",
                    rtol=1e-10, atol=1e-14)
    ref = match_phase(sol.y[0, -1], sol.y[1, -1], np.array(float(kap)), E, C_LIGHT, R_MATCH)
    ours = dp[-kap - 1] if kap < 0 else dm[kap]
    phase_error = max(phase_error, abs(np.sin(float(ref) - ours)))
assert phase_error < 1e-5

# ---------- spin matrix F from angular-momentum matrices ----------
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
one = np.eye(2)


def spin_matrix(theta, phi, k, dp, dm):
    F = np.zeros((2, 2), complex)
    for l in range(len(dp)):
        m = np.arange(-l, l + 1)
        up = np.diag(np.sqrt(l * (l + 1.0) - m[:-1] * (m[:-1] + 1.0)), -1)
        L = [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]
        vals, vecs = np.linalg.eigh(sum(np.kron(a, b) for a, b in zip(L, pauli)))
        delta = np.where(vals > -0.5, dp[l], dm[l])
        change = (vecs * (np.exp(2j * delta) - 1)) @ vecs.conj().T
        rotation = expm(-1j * phi * L[2]) @ expm(-1j * theta * L[1])
        axis = np.zeros((2 * l + 1, 1))
        axis[l] = 1
        bra = np.kron(rotation[:, l].conj()[None, :], one)
        F += (2 * l + 1) / (2j * k) * bra @ change @ np.kron(axis, one)
    return F


def dirac_flux(direction, chi):
    """Current along the direction of motion of a four-component plane wave."""
    s_dir = sum(a * b for a, b in zip(direction, pauli))
    u = np.concatenate((chi, C_LIGHT * k / (E + 2 * C_LIGHT**2) * s_dir @ chi))
    return (C_LIGHT * u.conj() @ np.kron(pauli[0], s_dir) @ u).real


for th, ph in ((0.7, 0.4), (1.9, 2.5), (2.8, -1.2)):
    F = spin_matrix(th, ph, k, dp[:13], dm[:13])
    f1, g1 = amplitudes(np.array(th), k, dp[:13], dm[:13])
    s_n = -np.sin(ph) * pauli[0] + np.cos(ph) * pauli[1]
    assert np.allclose(F, f1 * one - 1j * g1 * s_n, atol=1e-10)
    out = [np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph), np.cos(th)]
    mean = np.mean([dirac_flux(out, F @ chi) / dirac_flux([0, 0, 1], chi) for chi in one])
    total = abs(f1)**2 + abs(g1)**2
    assert np.isclose(mean, total, rtol=1e-9)
    asym = np.trace(F.conj().T @ F @ s_n).real / np.trace(F.conj().T @ F).real
    assert np.isclose(asym, -2 * (f1 * np.conj(g1)).imag / total, atol=1e-9)

# ---------- weak Yukawa potential at 200 keV against Dirac-Born amplitudes ----------
E_b = 2e5 / HARTREE_EV
k_b = wave_number(E_b, C_LIGHT)
z_b, mu_b = 0.5, k_b / 5
angles_b = np.radians([20.0, 60.0, 90.0, 120.0, 150.0])
pair = []
for sign in (1, -1):
    ph_b = dirac_phases(lambda r: -sign * z_b * np.exp(-mu_b * r) / r, sign * z_b,
                        E_b, C_LIGHT, 120, 30 / mu_b)
    pair.append(amplitudes(angles_b, k_b, *ph_b))
f_odd, g_odd = [(a - b) / 2 for a, b in zip(*pair)]
W_b = E_b + C_LIGHT**2
pref = z_b / C_LIGHT**2 / (4 * k_b**2 * np.sin(angles_b / 2)**2 + mu_b**2)
f_born = pref * (W_b + C_LIGHT**2 + E_b * np.cos(angles_b))
g_born = pref * E_b * np.sin(angles_b)
born_error = max(np.max(np.abs(f_odd / f_born - 1)), np.max(np.abs(g_odd / g_born - 1)))
assert born_error < 3e-3  # remainder is of third order in the potential
beta2 = 1 - (C_LIGHT**2 / W_b)**2
spin_factor = 1 - beta2 * np.sin(angles_b / 2)**2
assert np.allclose((f_odd.real**2 + g_odd.real**2) / (2 * W_b * pref)**2, spin_factor, rtol=6e-3)

# ---------- integrated quantities ----------
nodes, weights = np.polynomial.legendre.leggauss(400)
theta_q = np.arccos(nodes)


def integrated(k, dp, dm):
    f, g = amplitudes(theta_q, k, dp, dm)
    d = abs(f)**2 + abs(g)**2
    return (2 * np.pi * np.sum(weights * d), 2 * np.pi * np.sum(weights * (1 - nodes) * d),
            2 * np.pi * np.sum(weights * abs(g)**2),
            2 * np.pi * np.sum((weights * d)[nodes < 0]))


sigma, sigma_tr, sigma_g, sigma_back = integrated(k, dp, dm)
f0, _ = amplitudes(np.array(0.0), k, dp, dm)
sigma_optical = 4 * np.pi / k * f0.imag
assert np.isclose(sigma, sigma_optical, rtol=1e-8)

fine = np.radians(np.arange(30, 175.01, 0.25))
f_fine, g_fine = amplitudes(fine, k, dp, dm)
d_fine = abs(f_fine)**2 + abs(g_fine)**2
sherman = -2 * (f_fine * g_fine.conj()).imag / d_fine
i_min = int(np.argmin(d_fine))
i_pol = int(np.argmax(abs(sherman)))
probe = np.array([np.pi / 2, fine[i_min]])


def summary(phases, c=C_LIGHT):
    kk = wave_number(E, c)
    f, g = amplitudes(probe, kk, *phases)
    tot = integrated(kk, *phases)
    return np.array([tot[0], tot[1], *(abs(f)**2 + abs(g)**2)]), tot[2]


base, _ = summary((dp, dm))

# spin-flip amplitude is relativistic: it must fall as 1/c^2
_, flip4 = summary(dirac_phases(V_atom, Z, E, 4 * C_LIGHT, LMAX, R_MATCH), 4 * C_LIGHT)
slow, flip8 = summary(dirac_phases(V_atom, Z, E, 8 * C_LIGHT, LMAX, R_MATCH), 8 * C_LIGHT)
flip_ratio = np.sqrt(flip4 / flip8)
assert abs(flip_ratio / 4 - 1) < 0.03

# ---------- size of neglected effects ----------
LATTICE_NM, LAMBDA_IN_NM, DEBYE_K, TEMP_K, MASS_U = 0.36, 1.6, 340.0, 300.0, 63.546
r_mt = LATTICE_NM / (2 * np.sqrt(2)) / BOHR_NM


def V_exchange(r):
    local = E - V_atom(r)
    return V_atom(r) + 0.5 * (local - np.sqrt(local**2 + 4 * np.pi * rho_atom(r)))


def V_solid(r):
    inner = np.minimum(r, r_mt)
    return np.where(r < r_mt, V_atom(inner) + V_atom(2 * r_mt - inner) - 2 * V_atom(r_mt), 0.0)


changes = {"exchange with target electrons": V_exchange,
           "muffin-tin solid": V_solid,
           "nonrelativistic target density": V_nonrel}
changes = {name: 100 * (summary(dirac_phases(pot, Z, E, C_LIGHT, LMAX, R_MATCH))[0] / base - 1)
           for name, pot in changes.items()}
changes["projectile with c raised 8-fold"] = 100 * (slow / base - 1)
r_ws_nm = LATTICE_NM * (3 / (16 * np.pi))**(1 / 3)
absorbed = 1 - np.exp(-2 * r_ws_nm / LAMBDA_IN_NM)
mass = MASS_U * const.atomic_mass
recoil_ev = (2 * k / (BOHR_NM * 1e-9) * const.hbar)**2 / (2 * mass) / const.e
u2 = 3 * const.hbar**2 * TEMP_K / (mass * const.k * DEBYE_K**2)
q90 = np.sqrt(2) * k / (BOHR_NM * 1e-9)
debye_waller = np.exp(-q90**2 * u2)

# ---------- printed results ----------
print(f"Kinetic energy: {E_EV:.0f} eV = {E:.4f} hartree; k = {k:.4f} 1/bohr")
print(f"Speed of light: {C_LIGHT:.4f} a.u.; highest l: {LMAX}; matching radius: {R_MATCH:.0f} bohr")
print(f"Cu UHF energy, nonrelativistic / X2C: {mf_nr.e_tot:.3f} / {mf_x2c.e_tot:.3f} hartree")
print("Phase shifts modulo pi (rad): l, j=l+1/2, j=l-1/2")
print(f"  0  {dp[0]:9.5f}      none")
for l in (1, 2, 3, 4, 5, 10, 20):
    print(f"  {l:<2d} {dp[l]:9.5f} {dm[l]:9.5f}")
print("theta(deg), f(pm), g(pm), dsigma/dOmega(pm2/sr), |g|^2 share(%), ratio to Rutherford")
for deg in (30, 60, 90, 120, 150, 180):
    th = np.array(np.radians(deg))
    fa, ga = amplitudes(th, k, dp, dm)
    d = abs(fa)**2 + abs(ga)**2
    ruth = (2 * Z * (1 + E / C_LIGHT**2) / (4 * k**2 * np.sin(th / 2)**2))**2
    fa_pm, ga_pm = complex(fa) * BOHR_PM, complex(ga) * BOHR_PM
    print(f"  {deg:3d} {fa_pm:.3f} {ga_pm:.3f} {d * BOHR_PM**2:.2f} "
          f"{100 * abs(ga)**2 / d:.3f} {d / ruth:.3f}")
print(f"Smallest cross section, 30 to 175 deg: {d_fine[i_min] * BOHR_PM**2:.3f} pm2/sr "
      f"at {np.degrees(fine[i_min]):.2f} deg")
print(f"  share of |g|^2 there: {100 * abs(g_fine[i_min])**2 / d_fine[i_min]:.2f} %; "
      f"Sherman function there: {sherman[i_min]:.4f}")
print(f"Largest |Sherman function|, 30 to 175 deg: {abs(sherman[i_pol]):.4f} "
      f"at {np.degrees(fine[i_pol]):.2f} deg")
print(f"Total cross section, angular quadrature: {sigma * BOHR_PM**2:.2f} pm2")
print(f"Total cross section, optical theorem: {sigma_optical * BOHR_PM**2:.2f} pm2")
print(f"Transport cross section: {sigma_tr * BOHR_PM**2:.2f} pm2")
print(f"Share of |g|^2 in total: {100 * sigma_g / sigma:.4f} %")
print(f"Share scattered beyond 90 deg: {100 * sigma_back / sigma:.2f} %")
atoms_nm3 = 4 / LATTICE_NM**3
print(f"Rough fcc lattice constant: {LATTICE_NM} nm; atom density: {atoms_nm3:.2f} 1/nm3")
print(f"Elastic mean free path: {1 / (atoms_nm3 * sigma * BOHR_NM**2):.3f} nm; "
      f"transport: {1 / (atoms_nm3 * sigma_tr * BOHR_NM**2):.3f} nm")
print("Changes (%): total, transport, dsigma at 90 deg, dsigma at the smallest value's angle")
for name, val in changes.items():
    print(f"  {name}: " + ", ".join(f"{v:.2f}" for v in val))
print(f"Rough inelastic mean free path: {LAMBDA_IN_NM} nm; "
      f"loss across one atomic sphere: {100 * absorbed:.1f} %")
print(f"Largest nuclear recoil energy: {recoil_ev:.4f} eV")
print(f"Debye-Waller factor at 90 deg, {TEMP_K:.0f} K, rough Debye temperature "
      f"{DEBYE_K:.0f} K: {debye_waller:.4f}")
print(f"Test: largest phase-shift deviation from adaptive integration: {phase_error:.1e} rad")
print(f"Test: Yukawa Z = {z_b}, 200 keV, beta^2 = {beta2:.4f}, "
      f"largest relative deviation from Born: {born_error:.1e}")
print(f"Test: spin-flip amplitude ratio when c doubles (4c to 8c): {flip_ratio:.4f}")
print("checks complete")
```

Printed output:

```
Kinetic energy: 1000 eV = 36.7493 hartree; k = 8.5773 1/bohr
Speed of light: 137.0360 a.u.; highest l: 120; matching radius: 16 bohr
Cu UHF energy, nonrelativistic / X2C: -1638.926 / -1653.136 hartree
Phase shifts modulo pi (rad): l, j=l+1/2, j=l-1/2
  0   -0.99325      none
  1    0.54951   0.58123
  2   -0.79455  -0.78728
  3    1.47908   1.48157
  4    0.94786   0.94900
  5    0.62799   0.62858
  10   0.14431   0.14438
  20   0.02515   0.02515
theta(deg), f(pm), g(pm), dsigma/dOmega(pm2/sr), |g|^2 share(%), ratio to Rutherford
   30 -34.731+17.627j 0.004+0.060j 1516.98 0.000 0.062
   60 6.055-17.163j 0.070+0.081j 331.24 0.003 0.190
   90 9.044+6.931j 0.107+0.178j 129.87 0.033 0.297
  120 -9.083+8.592j 0.064+0.216j 156.37 0.032 0.805
  150 -18.449-1.289j 0.018+0.142j 342.04 0.006 2.727
  180 -20.291-6.067j 0.000+0.000j 448.52 0.000 4.107
Smallest cross section, 30 to 175 deg: 112.371 pm2/sr at 101.50 deg
  share of |g|^2 there: 0.05 %; Sherman function there: -0.0106
Largest |Sherman function|, 30 to 175 deg: 0.0321 at 119.50 deg
Total cross section, angular quadrature: 13269.37 pm2
Total cross section, optical theorem: 13269.37 pm2
Transport cross section: 3165.60 pm2
Share of |g|^2 in total: 0.0027 %
Share scattered beyond 90 deg: 9.52 %
Rough fcc lattice constant: 0.36 nm; atom density: 85.73 1/nm3
Elastic mean free path: 0.879 nm; transport: 3.685 nm
Changes (%): total, transport, dsigma at 90 deg, dsigma at the smallest value's angle
  exchange with target electrons: 2.97, 2.91, 4.94, 4.52
  muffin-tin solid: -15.76, -0.22, -0.39, -0.51
  nonrelativistic target density: 0.36, 0.29, 0.41, 0.22
  projectile with c raised 8-fold: -0.13, -0.56, 3.27, 5.04
Rough inelastic mean free path: 1.6 nm; loss across one atomic sphere: 16.1 %
Largest nuclear recoil energy: 0.0346 eV
Debye-Waller factor at 90 deg, 300 K, rough Debye temperature 340 K: 0.0440
Test: largest phase-shift deviation from adaptive integration: 1.8e-08 rad
Test: Yukawa Z = 0.5, 200 keV, beta^2 = 0.4835, largest relative deviation from Born: 2.7e-04
Test: spin-flip amplitude ratio when c doubles (4c to 8c): 4.0034
checks complete
```
